# Two charges between grounded metals: images, Bessel modes and controlled switching: a program that tests the result

```python
"""
Two charges in a dielectric slab between grounded metals: the image series
and the modified-Bessel mode series give the same Green function, and proved
truncation bounds allow a controlled switch between them.

Symbols: L slab thickness; s = lateral separation / L; u, v = depths / L;
g = L * G, with G the Green function that tends to 1/r near the source.
Pair energy = q1*q2*g / (4*pi*eps0*eps_r*L). Self-image energies are excluded.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import digamma, j0, k0

EPS = np.finfo(float).eps
SWITCH = 0.5
TOL = 1e-10


def image_sum(s, u, v, shells, correct_tail=True):
    """Return value, truncation bound, and rounding estimate."""
    a = abs(u - v)
    if u + v > 1:
        u, v = 1 - u, 1 - v
    b = u + v
    r_direct, r_image = math.hypot(s, a), math.hypot(s, b)
    direct = 4*u*v/(r_direct*r_image*(r_direct + r_image))

    def difference(x, y):
        rx, ry = np.hypot(s, x), np.hypot(s, y)
        return (y - x)*(y + x)/(rx*ry*(rx + ry))

    n = np.arange(1, shells + 1)
    right = difference(2*n + a, 2*n + b)
    left = difference(2*n - a, 2*n - b)
    value = direct + math.fsum(right + left)
    if correct_tail:
        edge = 2*shells + 1

        def log_argument(x):
            return x + math.hypot(x, s)

        def slope(x):
            return -x/math.hypot(x, s)**3

        ratio = (log_argument(edge + b)/log_argument(edge + a)
                 * log_argument(edge - b)/log_argument(edge - a))
        value += 0.5*math.log(ratio)
        value += (slope(edge + a) + slope(edge - a)
                  - slope(edge + b) - slope(edge - b))/12
    bound = 7*u*v/(96*(shells - 0.5)**6)
    rounding = 8*EPS*(direct + np.sum(abs(right) + abs(left)) + 1)
    return value, bound, rounding


def sine_mode(m, depth):
    """Evaluate sin(m*pi*depth) accurately near either metal."""
    near = min(depth, 1 - depth)
    sign = np.where(m % 2 == 1, 1.0, -1.0) if depth > 0.5 else 1.0
    return sign*np.sin(np.pi*m*near)


def bessel_sum(s, u, v, modes):
    """Return value, truncation bound, and rounding estimate."""
    m = np.arange(1, modes + 1)
    kappa = np.pi*s
    bessel = k0(m*kappa)
    value = 4*math.fsum(sine_mode(m, u)*sine_mode(m, v)*bessel)
    one = np.array([1])
    scale = 4*float(sine_mode(one, u)[0]*sine_mode(one, v)[0])
    following = modes + 1
    ratio = ((following + 1)/following)**2*math.exp(-kappa)
    bound = math.inf
    if ratio < 1:
        bound = scale*following**2*k0(following*kappa)/(1 - ratio)
    rounding = 16*EPS*(1 + kappa)*scale*np.sum(m**2*bessel)
    return value, bound, rounding


def controlled(method, s, u, v, tol=TOL):
    """Increase the cutoff until the bound meets tol relative to the computed sum."""
    count = 4 if method is image_sum else 1
    while True:
        value, bound, rounding = method(s, u, v, count)
        if bound <= tol*(abs(value) - bound):
            return value, bound + rounding, count
        count = 2*count if method is image_sum else count + 1


def green(s, u, v, tol=TOL):
    method = image_sum if s < SWITCH else bessel_sum
    return controlled(method, s, u, v, tol)


def wave_grid(gap):
    """Composite Gauss grid for lateral wavenumbers in units of 1/L."""
    x, w = np.polynomial.legendre.leggauss(40)
    edges = np.linspace(0, 40/gap, 41)
    half = np.diff(edges)/2
    centre = (edges[1:] + edges[:-1])/2
    return ((centre[:, None] + half[:, None]*x).ravel(),
            (half[:, None]*w).ravel())


def fourier_green(s, u, v, screening=0.0, permittivity=1.0):
    """Lateral Fourier integral; screening is Thomas-Fermi length / L."""
    low, high = min(u, v), max(u, v)
    k, weight = wave_grid(high - low)
    alpha = (permittivity*k*screening
             / np.sqrt(1 + (k*screening)**2))

    def side(distance):
        return 2*alpha - (1 - alpha)*np.expm1(-2*k*distance)

    denominator = 4*alpha - (1 - alpha)**2*np.expm1(-2*k)
    kernel = np.exp(-k*(high - low))*side(low)*side(1 - high)/denominator
    return float(np.sum(weight*j0(k*s)*kernel))


def field_cross_energy(s, u, v):
    """Cross field energy, normalized so it should equal g, not g/2."""
    k, weight = wave_grid(abs(u - v))
    k = k[:, None]
    x, w = np.polynomial.legendre.leggauss(60)
    denominator = -2*np.expm1(-2*k)

    def profile(z, source):
        low, high = np.minimum(z, source), np.maximum(z, source)
        decay = np.exp(-k*(high - low))/denominator
        potential = decay*np.expm1(-2*k*low)*np.expm1(-2*k*(1 - high))
        below = -decay*(1 + np.exp(-2*k*z))*np.expm1(-2*k*(1 - source))
        above = decay*np.expm1(-2*k*source)*(1 + np.exp(-2*k*(1 - z)))
        return potential, np.where(z < source, below, above)

    integral = np.zeros(len(k))
    edges = [0, min(u, v), max(u, v), 1]
    for start, end in zip(edges[:-1], edges[1:]):
        z = ((start + end)/2 + (end - start)*x/2)[None, :]
        p1, d1 = profile(z, u)
        p2, d2 = profile(z, v)
        integral += (p1*p2 + d1*d2) @ (w*(end - start)/2)
    return float(np.sum(weight*j0(k[:, 0]*s)*2*k[:, 0]*integral))


# Both series against an independent integral.
U, V = 0.3, 0.5
fourier_error = 0.0
for s in (0.1, 0.3, 0.5, 1.0, 2.0):
    integral = fourier_green(s, U, V)
    for method in (image_sum, bessel_sum):
        value = controlled(method, s, U, V, 1e-12)[0]
        fourier_error = max(fourier_error, abs(value - integral))
assert fourier_error < 2e-12

# The automatic result and its error estimate against high precision.
mp.mp.dps = 28
pairs = ((0.3, 0.5), (0.5, 0.5), (0.02, 0.03), (0.02, 0.98), (0.8, 0.93))
worst_relative = 0.0
for s in (0.1, 0.2, 0.49, 0.51, 1.0, 3.0):
    count = int(60/(math.pi*s)) + 3
    bessels = [mp.besselk(0, m*mp.pi*mp.mpf(s)) for m in range(1, count + 1)]
    for u, v in pairs:
        reference = 4*mp.fsum(
            mp.sin(mp.pi*m*mp.mpf(u))*mp.sin(mp.pi*m*mp.mpf(v))*bessels[m-1]
            for m in range(1, count + 1))
        value, error, _ = green(s, u, v)
        actual = abs(float(mp.mpf(value) - reference))
        assert actual <= error, (s, u, v, actual, error)
        worst_relative = max(worst_relative, actual/abs(float(reference)))
assert worst_relative < 2*TOL

# Truncation bounds and convergence orders.
s_test = 0.3
reference = fourier_green(s_test, U, V)
image_errors, plain_errors = [], []
for count in (5, 10):
    value, bound, rounding = image_sum(s_test, U, V, count)
    image_errors.append(abs(value - reference))
    assert image_errors[-1] <= bound + rounding + 2e-12
    plain = image_sum(s_test, U, V, count, False)[0]
    plain_errors.append(abs(plain - reference))
step = math.log(10.5/5.5)
image_order = math.log(image_errors[0]/image_errors[1])/step
plain_order = math.log(plain_errors[0]/plain_errors[1])/step
assert 5.5 < image_order < 6.5 and 1.8 < plain_order < 2.2
for count in (5, 8, 12):
    value, bound, rounding = bessel_sum(s_test, U, V, count)
    assert abs(value - reference) <= bound + rounding + 2e-12

# Vertical alignment, field energy, and the distant limit.
a, b = abs(U - V), U + V
aligned = (1/a - 1/b + 0.5*(digamma(1 + b/2) + digamma(1 - b/2)
                          - digamma(1 + a/2) - digamma(1 - a/2)))
assert abs(green(0, U, V, 1e-12)[0] - aligned) < 1e-11
energy_ratio = field_cross_energy(0.4, U, V)/green(0.4, U, V)[0]
assert abs(energy_ratio - 1) < 1e-8
s_far = 5.0
leading = (math.sin(math.pi*U)*math.sin(math.pi*V)
           * math.sqrt(8/s_far)*math.exp(-math.pi*s_far))
far_ratio = green(s_far, U, V)[0]/leading
assert abs(far_ratio - 1) < 1.1/(8*math.pi*s_far)
distant = green(10, U, V)[0]
image_failure = abs(image_sum(10, U, V, 32)[0]/distant - 1)
rounding_failure = abs(image_sum(10, U, V, 4096)[0]/distant - 1)
assert image_failure > 1 and rounding_failure > 1e-7

# Silicon film between silicide contacts; material inputs are rough.
# The Thomas-Fermi contact ends the electrons at a sharp edge; electron
# spill-out can make the plane shift and the energy change much smaller.
thickness, z1, z2 = 10.0, 3.0, 5.0             # nm
eps_r, temperature = 11.7, 300.0
barrier, donor_binding = 0.65, 0.045           # eV
band_density, metal_density = 2.8e19, 5e22      # cm^-3
bond_length, eps_temperature = 0.235, 1e-4      # nm, 1/K
u, v = z1/thickness, z2/thickness
coulomb = const.e/(4*math.pi*const.epsilon_0)*1e12/eps_r  # meV nm
energy_scale = coulomb/thickness
thermal = const.k*temperature/const.e*1000      # meV


def pair_energy(rho):
    return energy_scale*green(rho/thickness, u, v)[0]


thermal_distance = brentq(lambda r: pair_energy(r) - thermal, 0, 10)
density_si = metal_density*1e6
fermi = const.hbar**2*(3*math.pi**2*density_si)**(2/3)/(2*const.m_e)
screening = math.sqrt(2*const.epsilon_0*fermi
                      / (3*density_si*const.e**2))*1e9
plane_shift = eps_r*screening
carriers = band_density*math.exp(-1000*barrier/thermal)
debye = math.sqrt(eps_r*const.epsilon_0*const.k*temperature
                  / (const.e**2*carriers*1e6))*1e9
occupation = 1/(1 + 0.5*math.exp(
    (1000*(barrier - donor_binding) - pair_energy(0))/thermal))
assert debye > 100*thickness and occupation < 1e-6


def penetrated_energy(rho):
    return energy_scale*fourier_green(rho/thickness, u, v,
                                      screening/thickness, eps_r)


def shifted_energy(rho):
    width = thickness + 2*plane_shift
    return coulomb/width*green(rho/width, (z1 + plane_shift)/width,
                               (z2 + plane_shift)/width)[0]


for rho in (10, 20):
    assert abs(shifted_energy(rho)/penetrated_energy(rho) - 1) < 0.03

print(f"Largest series-integral difference in g: {fourier_error:.2e}")
print(f"Largest relative error, automatic method: {worst_relative:.2e}")
print(f"Image error order, plain / corrected: {plain_order:.3f} / {image_order:.3f}")
for count, plain, corrected in zip((5, 10), plain_errors, image_errors):
    print(f"s={s_test}, N={count}: g error plain {plain:.3e}, corrected {corrected:.3e}")
print(f"Field cross energy / pair energy at s=0.4: {energy_ratio:.10f}")
print(f"g / leading distant form at s=5: {far_ratio:.6f}")
print(f"Image relative error at s=10, N=32: {image_failure:.3e}")
print(f"Image relative error at s=10, N=4096: {rounding_failure:.3e}")
print(f"Switch at s={SWITCH}; relative truncation target {TOL:.0e}")
for s in (0.01, 0.1, 0.5, 2.0):
    shells = controlled(image_sum, s, u, v)[2]
    modes = controlled(bessel_sum, s, u, v)[2]
    print(f"s={s}: image shells {shells}, Bessel modes {modes}")
print(f"Film thickness / donor depths: {thickness:g} / {z1:g}, {z2:g} nm")
print(f"Relative permittivity (rough): {eps_r:g}")
print(f"Temperature / thermal energy: {temperature:g} K / {thermal:.3f} meV")
print(f"Energy scale e^2/(4 pi eps0 eps_r L): {energy_scale:.5f} meV")
for rho in (0, 2, 5, 10, 20, 50):
    value, error, count = green(rho/thickness, u, v)
    name = "images" if rho/thickness < SWITCH else "Bessel"
    bare = coulomb/math.hypot(rho, z1 - z2)
    print(f"rho={rho} nm: g={value:.8g}, {name}, cutoff {count}")
    print(f"  U={energy_scale*value:.7g}, bare={bare:.5g}, "
          f"error<={energy_scale*error:.1e} meV")
print(f"Lateral separation where U=kT: {thermal_distance:.4f} nm")
print(f"Metal carrier density (rough): {metal_density:.1e} cm^-3")
print(f"Thomas-Fermi length / plane shift (sharp edge; spill-out lowers the shift): {screening:.4f} / {plane_shift:.4f} nm")
for rho in (0, 2, 5, 10, 20):
    real, ideal = penetrated_energy(rho), pair_energy(rho)
    print(f"rho={rho} nm, penetrated metals: U={real:.5g} meV, "
          f"change {100*(real/ideal - 1):+.2f} %")
for rho in (10, 20):
    print(f"rho={rho} nm, shifted-plane estimate: {shifted_energy(rho):.5g} meV")
print(f"Barrier / donor binding (rough): {barrier:g} / {donor_binding:g} eV")
print(f"Conduction-band density (rough): {band_density:.1e} cm^-3")
print(f"Electron density / Debye length without holes: {carriers:.2e} cm^-3 / {debye:.2e} nm")
print(f"Neutral-donor probability, lowest donor level only: {occupation:.2e}")
print(f"Bond length (rough): {bond_length:g} nm")
print(f"Squared length ratio (bond/2 nm)^2: "
      f"{100*(bond_length/abs(z1-z2))**2:.2f} %")
print(f"Permittivity change for +100 K (rough): {100*eps_temperature*100:.1f} %")
print("OK")
```

It prints:

```
Largest series-integral difference in g: 1.55e-13
Largest relative error, automatic method: 4.20e-11
Image error order, plain / corrected: 1.993 / 5.974
s=0.3, N=5: g error plain 2.463e-03, corrected 3.859e-07
s=0.3, N=10: g error plain 6.791e-04, corrected 8.107e-09
Field cross energy / pair energy at s=0.4: 1.0000000000
g / leading distant form at s=5: 0.992310
Image relative error at s=10, N=32: 4.399e+02
Image relative error at s=10, N=4096: 7.613e-03
Switch at s=0.5; relative truncation target 1e-10
s=0.01: image shells 32, Bessel modes 1244
s=0.1: image shells 32, Bessel modes 102
s=0.5: image shells 32, Bessel modes 18
s=2.0: image shells 64, Bessel modes 5
Film thickness / donor depths: 10 / 3, 5 nm
Relative permittivity (rough): 11.7
Temperature / thermal energy: 300 K / 25.852 meV
Energy scale e^2/(4 pi eps0 eps_r L): 12.30739 meV
rho=0 nm: g=3.5383391, images, cutoff 32
  U=43.54772, bare=61.537, error<=1.4e-10 meV
rho=2 nm: g=2.1183587, images, cutoff 32
  U=26.07147, bare=43.513, error<=1.4e-10 meV
rho=5 nm: g=0.62450112, Bessel, cutoff 18
  U=7.685978, bare=22.854, error<=4.7e-10 meV
rho=10 nm: g=0.095451705, Bessel, cutoff 9
  U=1.174761, bare=12.068, error<=2.1e-11 meV
rho=20 nm: g=0.002966127, Bessel, cutoff 5
  U=0.03650528, bare=6.1232, error<=1.3e-14 meV
rho=50 nm: g=1.5303234e-07, Bessel, cutoff 2
  U=1.883429e-06, bare=2.4595, error<=3.4e-19 meV
Lateral separation where U=kT: 2.0213 nm
Metal carrier density (rough): 5.0e+22 cm^-3
Thomas-Fermi length / plane shift (sharp edge; spill-out lowers the shift): 0.0604 / 0.7065 nm
rho=0 nm, penetrated metals: U=45.997 meV, change +5.62 %
rho=2 nm, penetrated metals: U=28.319 meV, change +8.62 %
rho=5 nm, penetrated metals: U=9.1939 meV, change +19.62 %
rho=10 nm, penetrated metals: U=1.7005 meV, change +44.75 %
rho=20 nm, penetrated metals: U=0.077776 meV, change +113.05 %
rho=10 nm, shifted-plane estimate: 1.7021 meV
rho=20 nm, shifted-plane estimate: 0.078174 meV
Barrier / donor binding (rough): 0.65 / 0.045 eV
Conduction-band density (rough): 2.8e+19 cm^-3
Electron density / Debye length without holes: 3.37e+08 cm^-3 / 2.23e+05 nm
Neutral-donor probability, lowest donor level only: 7.40e-10
Bond length (rough): 0.235 nm
Squared length ratio (bond/2 nm)^2: 1.38 %
Permittivity change for +100 K (rough): 1.0 %
OK
```
